# Why resonant backscattering from a high-Q ring narrows a diode laser

A diode laser is butt-coupled to a bus waveguide that passes a high-Q ring. Light that enters the ring circulates one way. Roughness scatters a little of it into the opposite direction, and this part leaves through the bus and returns to the diode. In the example below the ring reflects only 0.27 % of the power in the bus, yet the white-noise linewidth of the diode falls by a factor of about 1200. A plain mirror of the same reflectivity on the same short path has little effect. The difference lies in how fast the phase of the returning light changes with frequency.

## The reflection and its steep phase

Fields vary as $e^{+i\omega t}$. Let $a$ and $b$ be the amplitudes of the driven and the backscattered ring modes, with $|a|^2$ and $|b|^2$ their energies. The loaded energy decay rate is $\kappa$, a fraction $\eta$ of it goes into the bus, and $g$ is the backscatter coupling rate. For an incoming wave $s$ detuned by $\delta=\omega-\omega_r$ from the ring resonance,

$$\left(\tfrac{\kappa}{2}+i\delta\right)a=igb+\sqrt{\eta\kappa}\,s,\qquad \left(\tfrac{\kappa}{2}+i\delta\right)b=iga .$$

The returning wave is $-\sqrt{\eta\kappa}\,b$; its constant phase can be absorbed into the path. The second equation gives $a=(\kappa/2+i\delta)b/(ig)$. Inserting this in the first gives $b=ig\sqrt{\eta\kappa}\,s/[(\kappa/2+i\delta)^2+g^2]$. With $x=2\delta/\kappa$ and $\beta=2g/\kappa$, the amplitude reflection is

$$R=-\frac{2i\eta\beta}{(1+ix)^2+\beta^2}.$$

The denominator is $D=1+\beta^2-x^2+2ix$. Its modulus is even in $x$, so $|R|$ is stationary at resonance, with the value $|R_0|=2\eta\beta/(1+\beta^2)$. Its phase is not stationary: near resonance $\arg D\simeq 2x/(1+\beta^2)$, and $R$ has the opposite phase slope. Since $dx/d\omega=2/\kappa$, the reflection delay is

$$\tau_g=-\frac{d\arg R}{d\omega}=\frac{4}{\kappa(1+\beta^2)} .$$

For small $\beta$ this is twice the delay $2/\kappa$ of one resonant response, because the light must build up first one mode and then the other.

## How the returning light sets the laser frequency

The diode facet has amplitude reflectivity $r$ seen from inside and $-r$ seen from outside. Let $\Gamma$ be the total reflection of everything beyond it. The field is multiplied by $\sqrt T$ on each pass between laser and bus, where $T$ is the power transmission, so two passes give $|\Gamma|=T|R|$. Summing the repeated reflections between facet and ring,

$$r_{\rm eff}=r+\frac{(1-r^2)\Gamma}{1+r\Gamma}=\frac{r+\Gamma}{1+r\Gamma}.$$

For weak feedback, $\ln(r_{\rm eff}/r)\simeq\Gamma/r-r\Gamma=(1-r^2)\Gamma/r$. This is the change per diode round trip, which lasts $\tau_d$. Feedback therefore adds $\kappa_d\Gamma E$ to the field equation, with $\kappa_d=(1-r^2)/(r\tau_d)$.

Let $\omega_0$ be the frequency without feedback and $n$ the change of the amplitude gain rate. A change of carrier density alters gain and refractive index together; the linewidth enhancement factor $\alpha$, taken as constant, describes this. For one laser mode,

$$\dot E=[\,i\omega_0+(1+i\alpha)n+\kappa_d\Gamma\,]E .$$

In steady oscillation $\dot E=i\omega E$. The real part gives $n=-\kappa_d\,{\rm Re}\,\Gamma$, and the imaginary part gives $\omega=\omega_0+\alpha n+\kappa_d\,{\rm Im}\,\Gamma$. Eliminating $n$,

$$\omega_0=\omega+\alpha\kappa_d\,{\rm Re}\,\Gamma-\kappa_d\,{\rm Im}\,\Gamma=\omega-\kappa_d\,{\rm Im}[(1-i\alpha)\Gamma(\omega)].$$

The stabilisation factor is $K=d\omega_0/d\omega$: a slow change of the free-running frequency moves the locked laser by $1/K$ of that change. At resonance $|\Gamma|$ is stationary, so, with the short path delay neglected, $d\Gamma/d\omega=-i\tau_g\Gamma_0$. Using ${\rm Im}(-iz)=-{\rm Re}\,z$,

$$K=1+\kappa_d\tau_g\,{\rm Re}[(1-i\alpha)\Gamma_0].$$

Now write $1-i\alpha=\sqrt{1+\alpha^2}\,e^{-i\arctan\alpha}$, $\Gamma_0=|\Gamma_0|e^{i\psi}$ and $f=\kappa_dT|R_0|$:

$$K=1+f\sqrt{1+\alpha^2}\,\tau_g\cos(\psi-\arctan\alpha).$$

The best path phase is $\psi=\arctan\alpha$. Then ${\rm Im}[(1-i\alpha)\Gamma_0]=0$, so, to first order in the feedback, the ring resonance is reached when the free-running laser is itself tuned to it.

The mechanism can be read from the same expressions. If the laser frequency rises by $\delta\omega$, the returning field turns by $-\tau_g\delta\omega$. At the best phase this produces a frequency pull of $-f\sqrt{1+\alpha^2}\,\tau_g\delta\omega$, which opposes the rise. The factor $\sqrt{1+\alpha^2}$ appears because the returning light acts on the frequency directly and also through the gain and carriers. The steep phase supplies $\tau_g$; feedback rate, $\alpha$ and path phase decide how much use the laser makes of it.

## Why the linewidth falls as $1/K^2$

Let the field be $E_0(1+\rho+i\varphi)e^{i\omega t}$, with small amplitude and phase fluctuations $\rho$ and $\varphi$. Spontaneous emission adds random forces $F_r+iF_i$. For fluctuations slow compared with the ring response, the returning field is delayed by $\tau_g$, so its fluctuation is $\rho+i\varphi-\tau_g(\dot\rho+i\dot\varphi)$. The undelayed part cancels against the steady-state condition. At the best phase $\kappa_d\Gamma_0=f(1+i\alpha)/\sqrt{1+\alpha^2}$. With $c=f\tau_g/\sqrt{1+\alpha^2}$ and gain fluctuation $\delta n$,

$$[1+c(1+i\alpha)](\dot\rho+i\dot\varphi)=(1+i\alpha)\delta n+F_r+iF_i .$$

The amplitude remains bounded, so $\dot\rho$ has no weight at low frequency and may be dropped. The real and imaginary parts are then

$$-\alpha c\dot\varphi=\delta n+F_r,\qquad (1+c)\dot\varphi=\alpha\,\delta n+F_i .$$

Substituting $\delta n=-\alpha c\dot\varphi-F_r$ into the second equation gives $[1+c(1+\alpha^2)]\dot\varphi=F_i-\alpha F_r$. The bracket is $K$, hence

$$\dot\varphi=\frac{F_i-\alpha F_r}{K}.$$

Without feedback the same forces give $\dot\varphi=F_i-\alpha F_r$. The spectral density $S$ of the frequency noise is thus divided by $K^2$. For white noise the phase variance grows as $S|t|$, the field correlation decays as $e^{-S|t|/2}$, and the line is a Lorentzian of full width $S/(2\pi)$ in hertz. This width is also divided by $K^2$. A slow drift of the diode is a frequency excursion, not a diffusion of phase, and is divided by $K$.

## Size of the effect

Take a 500 µm InP diode at 1550 nm and a silicon nitride ring with a loaded Q of 2 million. The values are rough but typical in kind: facet power reflectivity 0.3, $T=0.3$, $\alpha=3$, $\eta=0.5$ and $g/2\pi=2.5$ MHz. They give $\kappa=0.608$ ns⁻¹, $\beta=0.0517$ and $\kappa_d=106.4$ ns⁻¹. Then

$$|R_0|=\frac{2(0.5)(0.0517)}{1+0.0517^2}=0.0516,\qquad f=106.4\times0.3\times0.0516=1.65\ {\rm ns^{-1}},$$

$$\tau_g=\frac{4}{0.608\,(1+0.0517^2)}=6.57\ {\rm ns},\qquad K=1+1.646\times3.162\times6.565\simeq35 .$$

A free-running linewidth of 1000 kHz becomes $1000/1238\simeq0.81$ kHz. A mirror of equal reflectivity behind the same 2 mm path has a delay of only 28 ps and gives $K=1.14$. With reflectivity and best phase held the same, the ring's advantage is its delay.

Two calculations test the weak-feedback formula. The full compound-facet condition, with the ring treated by explicit round trips, gives $K=34.7$. Integration of the nonlinear equations for field, carriers and both ring modes turns a 100 MHz step of the free-running frequency into 2.86 MHz, a ratio of 34.95.

## Noise that is not suppressed

**Fast noise.** The ring cannot respond instantly. A fluctuation at angular frequency $\Omega$ returns multiplied by

$$H(\Omega)=\frac{1+\beta^2}{(1+2i\Omega/\kappa)^2+\beta^2},$$

which is $R$ normalised to its resonant value. The slow expansion used $H-1\simeq-i\Omega\tau_g$. Restoring $H$ replaces $K$ by

$$K(\Omega)=1+f\sqrt{1+\alpha^2}\,\frac{1-H(\Omega)}{i\Omega},$$

for frequencies well below the relaxation oscillation. In the full linearised model the noise power is reduced 1238 times at 0.1 MHz, 365 times at 50 MHz and 3.8 times at 500 MHz. The poorly suppressed fast part leaves a phase variance of about $6\times10^{-4}$ rad², so roughly that fraction of the power lies in a broad pedestal. This estimate leaves out the relaxation-oscillation sidebands, which in the full linearised model carry a somewhat larger share and bring the total phase variance to about $1.3\times10^{-3}$ rad².

**Ring noise.** Feedback depends on $\omega-\omega_r$, so the tuning law has the form $\omega_0=\omega+h(\omega-\omega_r)$ with $h'=K-1$. For a fixed diode, $0=d\omega+(K-1)(d\omega-d\omega_r)$, and therefore

$$d\omega=\left(1-\frac1K\right)d\omega_r .$$

The laser copies 97 % of a slow ring shift. Thermal fluctuations make such shifts unavoidable. For heat capacity $C$ per volume and mode volume $V$, the rms temperature fluctuation is $\sqrt{k_B\Theta^2/(CV)}$ at temperature $\Theta$. Here it is 11.8 µK at 300 K. Multiplied by the ring tuning of 2.30 GHz/K, this gives an rms jitter of 27 kHz. If all of it were slow, the ring resonance would have a Gaussian spread of full width about 64 kHz, and the laser about 62 kHz, far above the 0.81 kHz white-noise width. Slow here means persisting longer than about 6 µs, the inverse of the rms angular jitter. Heat leaves a micrometre-size core in well under 1 µs, so most of the jitter is averaged out. A rough model of heat diffusing sideways into a uniform medium, with conductivities from 1.4 to 20 W/(m K), gives widths of about 9 to 2 kHz. A firm value requires the spectrum of the thermal noise of the actual chip.

## Locking range and stability

For small $\beta$ and the best phase, ${\rm Im}[(1+ix)^{-2}]=-2x/(1+x^2)^2$ turns the tuning law into

$$\omega_0-\omega_r=\frac{\kappa}{2}x+f\sqrt{1+\alpha^2}\,\frac{2x}{(1+x^2)^2}.$$

For large $K$ the second term dominates. It peaks where $1+x^2-4x^2=0$, that is at $x=1/\sqrt3$, with the value $3\sqrt3/8$ times $f\sqrt{1+\alpha^2}$. The static half-range is therefore

$$\Delta\omega_0\simeq\frac{3\sqrt3}{8}f\sqrt{1+\alpha^2}+\frac{\kappa}{2\sqrt3},$$

which gives $\Delta\omega_0/2\pi=0.57$ GHz in the example. With a rough diode tuning of 0.1 nm/K (12.5 GHz/K), the diode temperature must stay within ±45 mK at fixed current. This range marks the turning points of the tuning curve and is the range over which a laser already locked stays locked. Beyond about 0.24 GHz (19 mK) a stable unlocked state coexists with the locked one, so lock is acquired reliably only in a narrower window. $K$ is the slope of the tuning curve and falls to zero at the turning points: it is about 24 at 30 mK and 14 at 40 mK, where the white-noise width has risen to about 5 kHz.

More feedback is not always better. The ring is too slow to follow the relaxation oscillation, so on that time scale the returning field is constant. Relative to the laser field it contributes $-(f_r+if_i)(\rho+i\varphi)$, where $f_r=f/\sqrt{1+\alpha^2}$ and $f_i=\alpha f_r$. For a disturbance growing as $e^{st}$,

$$(s+f_r)\rho-f_i\varphi=\delta n,\quad f_i\rho+(s+f_r)\varphi=\alpha\,\delta n,\quad (s+\gamma)\delta n=-\Omega_r^2\rho ,$$

with relaxation frequency $\Omega_r$ and damping rate $\gamma$. Solving the first two equations for $\rho$ and inserting it in the third gives

$$(s+\gamma)[(s+f_r)^2+f_i^2]+\Omega_r^2(s+f_r+\alpha f_i)=0 .$$

A cubic $s^3+a_2s^2+a_1s+a_0$ has an oscillating root $s=i\Omega$ when $a_2a_1=a_0$. To leading order in large $\Omega_r^2$ this reads $\gamma+2f_r=f_r+\alpha f_i$. For $\alpha$ well above 1, where the resulting limit on $f$ is small compared with $\Omega_r$, stability at the best phase thus requires approximately

$$f<\frac{\gamma\sqrt{1+\alpha^2}}{\alpha^2-1}.$$

With $\gamma=8$ ns⁻¹ the limit is 3.16 ns⁻¹; the full linearised model, with $\Omega_r/2\pi=5$ GHz, gives 3.24 ns⁻¹. The example lies at about half the limit. Raising $f$ to this limit with the ring unchanged would give $K\simeq68$ by the weak-feedback formula. Both numbers are first order in the feedback. With the repeated reflections kept, the constant returning field acts with $(1-r^2)\Gamma/(r+\Gamma)$ in place of $(1-r^2)\Gamma/r$. This lowers $K$ at $f=3.24$ ns⁻¹ to about 66, but raises the limit by roughly 7 %, to near 3.5 ns⁻¹, where $K$ is about 70.

## Design choices and real devices

At fixed $g$ and $\eta$, and for small $\beta$, both $|R_0|$ and $\tau_g$ grow in proportion to Q, so $K-1$ grows as $Q^2$. Doubling Q in the example multiplies $K-1$ by 3.94 in the weak-feedback limit; the growth of $\beta$ accounts for the shortfall from 4. It also doubles $f$ to about 3.3 ns⁻¹, which is at the stability limit within the accuracy of these estimates (3.2 to 3.5 ns⁻¹), so $T$ would have to be reduced to keep a margin. If $f$ is held fixed in this way, $K-1$ grows only as Q.

At fixed $\kappa$, $\eta$ and $T$, $K-1$ is proportional to $\beta/(1+\beta^2)^2$, which peaks at $\beta=1/\sqrt3$. Here that would give $|R_0|=0.43$ and $f\simeq14$ ns⁻¹, which the stability condition rules out. When stability limits $f$, small $\beta$ is preferable, since it keeps $\tau_g$ long.

The path phase needs its own control, for instance a heater on the bus. If the diode is retuned so that the laser stays on the ring resonance, an error of 60° halves $K-1$: $K$ falls to about 18 and the white-noise linewidth rises to about 3 kHz. At the opposite phase $K$ on the ring resonance is negative. In the reduced phase equation, free disturbances obey $sK(s)=0$, where $K(s)$ is the earlier $K(\Omega)$ with the sign of its feedback term reversed, as the opposite phase requires, and $i\Omega$ replaced by $s$. This function runs from a negative value at $s=0$ to 1 at large $s$, so it vanishes at some positive $s$ and the state is unstable.

The example represents a diode butt-coupled to a low-loss silicon nitride chip, but backscatter and coupling loss vary from device to device and should be measured. With $\eta=0.5$ and weak backscatter, almost no light passes the ring on resonance, so the useful output must be taken elsewhere, for instance from the rear facet of the diode. The assumption that matters most for the observed line is the quiet ring: thermal jitter can widen the line well beyond 0.8 kHz, though the 64 kHz estimate applies only if all of it is slow. A larger mode volume reduces that jitter as $V^{-1/2}$, other properties being equal. Some other neglected effects can be estimated and are smaller here. Finite feedback strength, together with a small correction from the explicit ring round trips, lowers $K$ by about 1.4 %, and the path delay adds about 0.14 to it. The Kerr effect at 3 mW in the bus shifts the driven mode by 7.3 MHz, against a ring half-width of 48 MHz. Treated as a frozen splitting of the two modes, with the laser midway between them, it lowers $K-1$ by about 1 %. The shift also follows the stored energy, which changes with frequency. Midway between the modes this raises $K-1$ by about 3 %; the correction vanishes at the peak of the driven mode and changes sign on its high-frequency side. Two effects left out may be larger: absorbed light heats the ring and shifts its resonance, and a reflection at the chip facet changes both the feedback rate and the best path phase. A Fabry–Perot diode may also run on several modes or hop between them, which the single-mode model cannot describe. The numerical output lists the remaining inputs and intermediate values.

## Computed values

```
wavelength: 1550 nm; loaded Q: 2.0e+06
external fraction eta: 0.5; g/2pi: 2.5 MHz
ring FSR: 50 GHz; alpha: 3.0
diode length: 500 um; group index: 3.6
facet power reflectivity: 0.3; T per pass: 0.3
path one way: 2 mm; group index: 2.1
relaxation frequency: 5.0 GHz; damping: 8.0 1/ns
ring linewidth kappa/2pi: 96.7 MHz
kappa: 0.6076 1/ns; beta: 0.0517
diode round trip tau_d: 12.01 ps
facet feedback rate kappa_d: 106.4 1/ns
ring amplitude reflection R0: 0.0516; power: 0.00266
returned amplitude T*R0: 0.01547
feedback rate f: 1.646 1/ns; sqrt(1+alpha^2): 3.162
best feedback phase arctan(alpha): 71.6 deg
ring delay tau_g: 6.565 ns; round-trip model: 6.555 ns
largest ring-model difference / R0: 0.0012
stabilisation factor K: 35.18; K^2: 1238
K from full compound cavity: 34.70
path delay: 28.0 ps; K of plain mirror: 1.144
free step: 100 MHz; locked step: 2.862 MHz
K from time-domain step: 34.95
free linewidth: 1000 kHz
locked white-noise linewidth: 0.808 kHz
noise power suppression at 0.1 MHz: 1238
noise power suppression at 50 MHz: 365
noise power suppression at 500 MHz: 3.77
gain in K-1 when Q doubles: 3.940
beta of largest K at fixed kappa: 0.578
static locking half-range: 0.565 GHz
locking half-range by formula: 0.566 GHz
stability limit of f: 3.24 1/ns
stability limit by formula: 3.16 1/ns
K at the stability limit: 68.2
threshold gain drop: 0.52 %
fast-noise phase variance: 5.67e-04 rad^2
core area: 1.5 um^2; volume: 4283 um^3
heat capacity: 2.1 J/(cm^3 K); T: 300 K
dn/dT: 2.5e-05 1/K; n2: 2.4e-19 m^2/W
rms ring temperature noise: 11.8 uK
ring tuning: 2.30 GHz/K
rms thermorefractive jitter: 27.1 kHz
Gaussian width if all jitter is slow: 64 kHz
laser power: 10 mW; bus power: 3.0 mW
Kerr shift: 7.3 MHz; ring half-width: 48.4 MHz
change of K-1 by frozen Kerr splitting: -1.12 %
diode tuning: 0.1 nm/K = 12.5 GHz/K
diode temperature window: +/-45 mK
```
